# The generalised 8-N rule and its use for five Zintl-type networks

## Result

Let a unit cell contain $n_A$ anions, $n_C$ cations and $N_e$ valence electrons. For a closed-shell compound with two-centre bonds and lone pairs,

$$\frac{N_e}{n_A}=8-AA+\frac{n_C}{n_A}\,CC. \qquad (1)$$

Here $AA$ is the mean anion-anion bond order per anion. $CC$ is the mean number of electrons per cation that sit in cation-cation bonds or in cation lone pairs. A single bond between two cations contributes one electron to each of them.

The electron count therefore fixes one combination of two unknowns:

$$AA-\frac{n_C}{n_A}CC=8-\frac{N_e}{n_A}. \qquad (2)$$

It does not by itself fix a network. If anion-anion bonds are assumed not to occur together with cation-cation bonds or cation lone pairs, so that $AA$ and $CC$ are not both nonzero, (2) gives two cases:

- For $4\le N_e/n_A\le 8$, $CC=0$ and $AA=8-N_e/n_A$. The lower limit arises because four anion orbitals allow at most $AA=4$.
- For $N_e/n_A\ge 8$, $AA=0$ and $CC=(n_A/n_C)(N_e/n_A-8)$.

With single bonds, $AA$ is also the mean number of anion neighbours of an anion. The five compounds then give the following.

| Compound | $N_e/n_A$ | Bonding | Compatible network |
|---|---|---|---|
| NaTl | $(1+3)/1=4$ | $AA=4$ | diamond net of Tl |
| CaSi | $(2+4)/1=6$ | $AA=2$ | Si chains |
| CaSi2 | $(2+2\cdot4)/2=5$ | $AA=3$ | puckered Si layers |
| KGe | $(1+4)/1=5$ | $AA=3$ | Ge tetrahedra |
| GaSe | $(3+6)/1=9$ | $CC=1$ | Ga-Ga pairs |

The last column contains structural information beyond the count. How much is needed differs from row to row and is worked out below.

## Derivation by counting orbitals

The anion is the element to which the electrons are formally assigned; in NaTl this is thallium. Each anion brings one $s$ and three $p$ valence orbitals, which can be combined into four orthonormal hybrids. The $d$ orbitals are left out. Every hybrid of an anion is assumed to serve in one two-centre bond or to hold a lone pair; none is left empty.

Per cell, let $B_{AA}$, $B_{AC}$ and $B_{CC}$ be the numbers of two-centre bonds of each kind, with a double bond counted as two and a triple bond as three. Let $L_A$ and $L_C$ be the numbers of lone pairs on anions and cations.

An A-A bond uses two anion hybrids, an A-C bond uses one, and an anion lone pair uses one. The $4n_A$ anion hybrids are thus distributed as

$$4n_A=2B_{AA}+B_{AC}+L_A. \qquad (3)$$

Each bond has one filled bonding orbital and one empty antibonding orbital. Each lone pair is one filled orbital. The number of doubly filled orbitals is

$$\frac{N_e}{2}=B_{AA}+B_{AC}+B_{CC}+L_A+L_C. \qquad (4)$$

Solve (3) for the anion lone pairs, $L_A=4n_A-2B_{AA}-B_{AC}$, and insert this in (4):

$$\frac{N_e}{2}=B_{AA}+B_{AC}+B_{CC}+4n_A-2B_{AA}-B_{AC}+L_C.$$

The two terms in $B_{AC}$ cancel, and the terms in $B_{AA}$ combine to $-B_{AA}$:

$$\frac{N_e}{2}=4n_A-B_{AA}+B_{CC}+L_C. \qquad (5)$$

Each A-A bond belongs to two anions, so the bond order per anion is

$$AA=\frac{2B_{AA}}{n_A}.$$

Each C-C bond and each cation lone pair holds two electrons, so

$$CC=\frac{2(B_{CC}+L_C)}{n_C}.$$

Multiplying (5) by $2/n_A$ and using these definitions gives

$$\frac{N_e}{n_A}=8-\frac{2B_{AA}}{n_A}+\frac{2(B_{CC}+L_C)}{n_A}
=8-AA+\frac{n_C}{n_A}CC,$$

which is (1).

The signs have a direct meaning. An A-A bond turns two potential lone pairs into one filled and one empty orbital, so it lowers the number of electrons needed. A C-C bond or a cation lone pair adds a filled orbital to those counted on the anions, so it raises that number.

For an element of main group $N$, with $N$ valence electrons per atom and no cations, (1) reduces to $AA=8-N$. Four orbitals allow at most four two-centre bonds, so this form needs $4\le N\le8$.

## Why ionic and covalent pictures give the same count

The cancellation of $B_{AC}$ can be seen in a single A-C bond. Let the facing hybrids have energies $\varepsilon_A<\varepsilon_C$ and coupling $V$. With $\bar\varepsilon=(\varepsilon_A+\varepsilon_C)/2$ and $\delta=(\varepsilon_C-\varepsilon_A)/2$, the $2\times2$ problem gives

$$(\bar\varepsilon-\delta-E)(\bar\varepsilon+\delta-E)-V^2=0,
\qquad E_\pm=\bar\varepsilon\pm\sqrt{\delta^2+V^2}.$$

There is one lower orbital for any $V$. Its weight on the anion is

$$w_A=\frac12\left(1+\frac{\delta}{\sqrt{\delta^2+V^2}}\right).$$

For $V\to0$ this weight tends to 1 and the bond becomes an anion lone pair. For $\delta\to0$ it tends to $1/2$ and the bond is nonpolar. The filled orbital changes its shape, but the number of filled orbitals stays the same. The rule thus says nothing about the actual charge transfer.

## When the count survives delocalisation

In a solid the bond orbitals couple to one another and form bands. The following condition is sufficient for the count to survive, within a one-electron (mean-field) Hamiltonian $H$.

Let $P$ be the space spanned by the bonding orbitals and lone pairs, of dimension $p$, and $Q$ the space spanned by the antibonding orbitals and any cation orbitals in the basis that hold neither a bond nor a lone pair, of dimension $q$. Together they span the full space, of dimension $d=p+q$. Let $a$ be the highest eigenvalue of $H$ restricted to $P$, and $b$ the lowest eigenvalue of $H$ restricted to $Q$. If $a<b$, then the ordered eigenvalues $E_1\le\dots\le E_d$ of the full $H$ satisfy

$$E_p\le a<b\le E_{p+1}. \qquad (6)$$

For the first inequality, consider the span of the eigenvectors $p,\dots,d$. Its dimension is $d-p+1=q+1$. Since $p+(q+1)>d$, it shares a nonzero vector with $P$. The mean energy of that vector is at least $E_p$, because it contains no lower eigenvector, and at most $a$, because it lies in $P$. Hence $E_p\le a$.

For the second, the span of the eigenvectors $1,\dots,p+1$ has dimension $p+1$. Since $(p+1)+q>d$, it shares a nonzero vector with $Q$. The mean energy of that vector is at most $E_{p+1}$ and at least $b$. Hence $E_{p+1}\ge b$.

The coupling between $P$ and $Q$ does not enter the condition, so it may be large. In a crystal the argument holds at each wavevector $\mathbf k$. With $a$ taken as the maximum and $b$ as the minimum over all $\mathbf k$, $a<b$ guarantees a gap of at least $b-a$ above $p$ filled bands. By (4), $p=N_e/2$.

The condition is not necessary: a gap may exist although a particular choice of bond orbitals gives $a\ge b$. If the gap does close, the rule loses its basis in this model, even if the bonds can still be drawn.

## From the count to a network

NaTl has $AA=4$. No atom can exceed four two-centre bonds here, so a mean of four means that every Tl atom has four. With single bonds each has four Tl neighbours. The diamond net satisfies this; choosing it among other four-connected nets requires structural information.

CaSi has $AA=2$. A mean of two could come from a mixture, such as equal numbers of atoms with one and three bonds. If all Si atoms are equivalent and singly bonded, each has two neighbours, and a connected network of this kind is a closed ring or an infinite chain. The count does not distinguish them.

CaSi2 and KGe both have five electrons per anion and $AA=3$. Equivalent, singly bonded atoms have three neighbours each. An infinite puckered layer satisfies this. So does a tetrahedron, which is the smallest finite unit that can: an atom with three distinct neighbours needs at least four atoms in all. The charge of the Ge tetrahedron follows from four donated electrons, and the count is $(4\cdot4+4)/4=5$. That Ca goes with layers and K with tetrahedra is structural input, not a consequence of (1).

A third solution with $AA=3$ is a diatomic unit with a triple bond, in which each atom has one neighbour. The bond order and the number of neighbours must therefore be kept apart. A drawn multiple bond need not give a closed shell: for the diatomic unit with $AA=2$, twelve electrons fill six levels, and in the model below the sixth is one of two degenerate antibonding $\pi$ levels, so there is no gap.

GaSe has nine electrons per anion. With no Se-Se bonds, (2) gives $CC=1$. If no Ga atom has a lone pair and the Ga atoms are equivalent, each forms one single bond to another Ga atom. If its other three orbitals bind Se, a cell with two Ga and two Se atoms has $B_{AC}=6$ and $B_{CC}=1$. Equation (3) then gives $L_A=8-6=2$, one lone pair per Se, and (4) gives $6+1+2=9$ filled orbitals, as required by 18 electrons.

The same value $CC=1$ is obtained if half the Ga atoms carry a lone pair and the other half have none: $(2+0)/2=1$. This is the formal mixture of Ga$^+$ and Ga$^{3+}$. The Ga-Ga pair is thus a prediction only under the added conditions that Se-Se bonds and cation lone pairs are absent and that the Ga atoms are equivalent. Without equivalence, four Ga atoms with 0, 1, 1 and 2 Ga-Ga bonds also give $CC=1$.

## A model that can be diagonalised

The five networks were examined with nearest-neighbour $sp$ Hamiltonians in an orthonormal basis. Let $\mathbf u$ be the unit vector from atom $i$ to atom $j$, with components $u_\alpha$. The matrix elements, with the orbital on $i$ first, are

$$H_{s,s}=V_{ss},\quad H_{s,\alpha}=u_\alpha V_{sp},\quad H_{\alpha,s}=-u_\alpha V_{sp},$$

$$H_{\alpha,\beta}=V_\pi\delta_{\alpha\beta}+(V_\sigma-V_\pi)u_\alpha u_\beta .$$

The round parameters are $V_{ss}=-1.4$, $V_{sp}=1.8$, $V_\sigma=3.5$ and $V_\pi=-0.5$ eV. The anion levels are $\varepsilon_s=-7$ and $\varepsilon_p=0$ eV. In the first four compounds the cations donate electrons but carry no orbitals. In GaSe the Ga levels are $-1$ and $5$ eV. All bonds are 2.5 angstrom long, and the bond angle in the Si chain and the Si layer is 95 degrees. In the GaSe network all bond angles are tetrahedral (109.5 degrees); the gap depends on this choice, and an Se-Ga-Se angle of 95 degrees would raise it from 2.35 to 3.91 eV. The names identify compositions and networks; the energies are not predictions for the materials.

To build $P$ and $Q$, a trial hybrid $\tfrac12 s+\tfrac{\sqrt3}{2}\,\mathbf u\cdot\mathbf p$ is pointed along each bond. The hybrids of an atom are orthonormalised symmetrically, and the orbitals left over are its lone pairs. Each pair of facing hybrids is diagonalised as above; the lower orbital goes into $P$ and the upper one into $Q$.

The results, in eV, are:

| Network | Filled bands or levels | Gap | $b-a$ |
|---|---:|---:|---:|
| NaTl | 4 | 1.93 | 1.93 |
| CaSi | 6 | 2.35 | 1.16 |
| CaSi2 | 5 | 3.86 | 3.12 |
| KGe | 10 | 4.00 | 4.00 |
| GaSe | 9 | 2.35 | 1.96 |

For CaSi, for example, $b-a=2.162-1.000=1.162$ eV, while the gap is $3.349-1.000=2.349$ eV. The former is a guaranteed lower bound, not an estimate of the gap. All gaps refer to the sampled wavevectors.

The four anion networks also permit a reverse reading. Among fillings from four up to, but not including, eight electrons per anion, the widest gap lies above $n$ bands, and $8-2n/n_A$ reproduces $AA=4,2,3,3$.

### A gap that can close: the diamond net

The edges of the diamond net can be found by hand. At $\mathbf k=0$ the four neighbour directions obey $\sum\mathbf u=0$ and $\sum u_\alpha u_\beta=\tfrac43\delta_{\alpha\beta}$. The first relation removes the $s$-$p$ coupling. The sums of the remaining hoppings are $4V_{ss}$ and

$$T_p=4V_\pi+\tfrac43(V_\sigma-V_\pi)=\tfrac43(V_\sigma+2V_\pi)=\tfrac43(2.5)=3.33\ \text{eV}.$$

The levels are $\varepsilon_s\pm4V_{ss}$ and $\varepsilon_p\pm T_p$, the latter threefold degenerate. The bonding $p$ level is at $-3.33$ eV and the antibonding $s$ level at $-7+5.6=-1.40$ eV. These agree with the computed band edges, and their separation is

$$\Delta=4|V_{ss}|+T_p-(\varepsilon_p-\varepsilon_s)=5.60+3.33-7.00=1.93\ \text{eV}.$$

If $\varepsilon_p-\varepsilon_s$ exceeds 8.93 eV with the hoppings unchanged, the antibonding $s$ level falls below the bonding $p$ levels. Four filled orbitals then comprise two $s$ levels and two of the three degenerate $p$ levels, so no gap is possible. A deep $s$ level can thus remove the gap on which the rule rests in a four-connected net; the model does not say whether the net is then still adopted. Whether this happens in real NaTl is not decided by these round parameters.

### The bond that opens the GaSe gap

In the GaSe model layer, the Ga-Ga contact is the one link between the upper and lower halves. Without Ga-Ga hopping the halves are independent mirror images, and every band is doubly degenerate at each $\mathbf k$. Nine filled bands would have to split one such pair, which rules out a gap. The calculation gives a band-edge difference of $-0.28$ eV. Since bands 9 and 10 coincide, this means that the half-filled pair is 0.28 eV wide. With the hopping restored, the gap is 2.35 eV.

### Layer, tetrahedron and diatomic unit

At five electrons per anion all three units have a gap in this model. The diatomic unit has one neighbour per atom and a gap of 1.00 eV. The sums of occupied one-electron energies per anion are $-25.66$ eV for the layer and $-24.47$ eV for the tetrahedron. The layer is lower by 1.19 eV, but these are not total energies: repulsion between the atoms and the interaction with the cations are missing. They cannot be used to choose the structure of KGe.

## Checking a bond order from the density matrix

A computed density matrix offers a check that needs no drawn bonds. Let $D$ be the spin-summed density matrix of a closed shell in a real or complex orthonormal basis. Each occupied orbital enters with weight 2, so $D^2=2D$. Define the bond index between atoms $A$ and $B$ as $W_{AB}=\sum_{\mu\in A,\nu\in B}|D_{\mu\nu}|^2$. Summing over all other atoms, and writing $D_{AA}$ for the block on atom $A$,

$$\sum_{B\ne A}W_{AB}=\sum_{\mu\in A}(D^2)_{\mu\mu}-\sum_{\mu,\nu\in A}|D_{\mu\nu}|^2
=2\,\mathrm{Tr}D_{AA}-\mathrm{Tr}D_{AA}^2. \qquad (7)$$

A lone-pair hybrid has occupation 2 and contributes $4-4=0$. A hybrid in a nonpolar bond has occupation 1 and contributes $2-1=1$. In this ideal limit (7) counts the bonds. The identity (7) holds in any orthonormal basis, but its reading as a bond count needs a minimal valence basis, as in the present models. In larger, symmetrically orthogonalised basis sets the index drifts upward: Hartree-Fock gives 3.00, 3.52 and 4.16 for N$_2$ and 1.00, 1.25 and 2.20 for Cl$_2$ in STO-3G, cc-pVDZ and aug-cc-pVDZ.

The computed values are 3.60 for the diamond net, 2.00 for the chain, 3.01 for the layer, 2.96 for the tetrahedron and 3.00 for the diatomic unit. The deviation in the diamond net can be traced. By symmetry $D_{AA}$ is diagonal, with occupations $1+x$ for $s$ and $1-x/3$ for each $p$ orbital, which sum to 4. Equation (7) becomes

$$8-(1+x)^2-3\left(1-\frac x3\right)^2=4-\frac43x^2.$$

The linear terms cancel. The value 3.60 gives $x^2=0.30$ and $|x|=0.55$. Unequal $s$ and $p$ occupations therefore lower the index, although the number of filled bands still corresponds to $AA=4$. The index need not equal the bond count. In these five cases it lies within 0.5 of it, so rounding recovers the count, but this is not guaranteed: in the diamond net the deviation $\frac43x^2$ reaches 0.5 at $|x|=0.61$, not far above the present value. With $\varepsilon_s=-8$ eV the gap is still 0.93 eV, but $|x|=0.62$ and the index is 3.49. The sum in (7) also runs over all atoms, not only bonded ones: the four neighbours supply 3.23 of the 3.60. In a network with A-C bonds, (7) also includes those bonds and is not a measure of $AA$.

## Implementation and limits

1. Assign anions and cations, and count the valence electrons, including any net charge. A closed shell needs an even number per cell. KGe and GaSe have odd numbers per formula unit, so their cells must contain an even number of units.
2. Evaluate the right-hand side of (2). List the solutions with nonnegative $AA$ and $CC$, including mixed bonding and cation lone pairs if chemistry allows them.
3. Translate bond orders into neighbours after deciding on multiple bonds and on whether the atoms are equivalent.
4. Check a proposed structure for a gap at $N_e/2$ filled bands. For the Zintl phases this should include the cation orbitals, which the present anion models omit. Their bands may overlap the anion bands and make the compound metallic. A missing gap removes the support of (6) but does not by itself refute the network: CaSi2 is metallic and still has the Si layers allowed by the count.

Multicentre bonds change the orbital budget. Suppose three anion hybrids form one filled and two empty orbitals. Compared with three lone pairs, two filled orbitals are lost, whereas a two-centre bond loses one. With $T$ such units per cell and no other change, (5) acquires the term $-2T$, and the right-hand side of (1) acquires $-4T/n_A$. Electron-poor clusters therefore need a count of their own cluster orbitals.

An electron-rich three-centre bond fails differently. Three collinear $p$ orbitals of equal energy $\varepsilon$, with nearest-neighbour coupling of magnitude $V$, have levels $\varepsilon$ and $\varepsilon\pm\sqrt2V$. If the lower two are filled, one filled orbital is lost relative to three lone pairs, as for one ordinary bond, yet there are two contacts. Counting each contact as a single bond would then overestimate $AA$.

The numerical check checks the fillings, the bounds in (6) and the bond indices numerically.

## Table of computed values

```
Bond length = 2.50 angstrom; chain/layer angle = 95 deg
Hoppings ss, sp, pp-sigma, pp-pi = -1.4, 1.8, 3.5, -0.5 eV
Anion s, p levels = (-7.0, 0.0) eV; cation = (-1.0, 5.0) eV
NaTl: Ne = 8, nA = 2, nC = 2 per cell
  Ne/nA = 4, AA = 4, CC = 0, A-C bonds per cell = 0
  valence top = -3.333, conduction bottom = -1.400, gap = 1.933 eV
  P-block top = -3.333, Q-block bottom = -1.400 eV
  AA from widest gap = 4, total bond index per anion = 3.598
CaSi: Ne = 12, nA = 2, nC = 2 per cell
  Ne/nA = 6, AA = 2, CC = 0, A-C bonds per cell = 0
  valence top = 1.000, conduction bottom = 3.349, gap = 2.349 eV
  P-block top = 1.000, Q-block bottom = 2.162 eV
  AA from widest gap = 2, total bond index per anion = 2.002
CaSi2: Ne = 10, nA = 2, nC = 1 per cell
  Ne/nA = 5, AA = 3, CC = 0, A-C bonds per cell = 0
  valence top = -1.015, conduction bottom = 2.849, gap = 3.863 eV
  P-block top = -1.015, Q-block bottom = 2.102 eV
  AA from widest gap = 3, total bond index per anion = 3.006
KGe: Ne = 20, nA = 4, nC = 4 per cell
  Ne/nA = 5, AA = 3, CC = 0, A-C bonds per cell = 0
  valence top = -1.500, conduction bottom = 2.500, gap = 4.000 eV
  P-block top = -1.500, Q-block bottom = 2.500 eV
  AA from widest gap = 3, total bond index per anion = 2.964
GaSe: Ne = 18, nA = 2, nC = 2 per cell
  Ne/nA = 9, AA = 0, CC = 1, A-C bonds per cell = 6
  valence top = 0.659, conduction bottom = 3.012, gap = 2.353 eV
  P-block top = 0.828, Q-block bottom = 2.786 eV
Diatomic unit, 5 electrons per anion: neighbours = 1, bond index = 3.000, gap = 1.000 eV
Band energy per anion: layer = -25.659, tetrahedron = -24.471 eV
GaSe network without Ga-Ga hopping: band-edge difference = -0.276 eV (zero or negative: no gap)
Block theorem: 5 lower and 7 upper levels kept in 50 trials, coupling scale = 50 eV, block gap >= 2 eV
```
